\section*{Configuration and orbital parts of the CI derivative coupling: limits and scaling}

\subsection*{Statement}

Let $\Psi_J=\sum_k C_{kJ}\Phi_k$ be real, orthonormal CI states. The configurations $\Phi_k$ are fixed combinations of determinants built from real orbitals $p,q,\dots$ that are differentiable in the nuclear coordinate $R$ and orthonormal at every $R$. Derivatives are taken with the electron coordinates held fixed relative to a chosen origin. With $H_{kl}=\langle\Phi_k|\hat H|\Phi_l\rangle$ and $E_I\neq E_J$,
\begin{equation}
d_{IJ}=\langle\Psi_I|\partial_R\Psi_J\rangle
=\frac{C_I^{T}(dH/dR)\,C_J}{E_J-E_I}+\sum_{pq}\gamma^{IJ}_{pq}\tau_{pq},
\qquad \tau_{pq}=\langle p|\partial_R q\rangle ,
\label{eq:main}
\end{equation}
where $\gamma^{IJ}_{pq}=\langle\Psi_I|\hat E_{pq}|\Psi_J\rangle$ and $\hat E_{pq}=\sum_\sigma p^\dagger_\sigma q_\sigma$. The matrix $dH/dR$ is the full derivative of the matrix elements, including the motion of the orbitals. Only the antisymmetric part of $\gamma^{IJ}$ contributes to the second term, and
\begin{equation}
\Big|\sum_{pq}\gamma^{IJ}_{pq}\tau_{pq}\Big|\le 2\sum_{pq}|\tau_{pq}| .
\label{eq:bound}
\end{equation}
For a finite orbital set with finite $\tau_{pq}$, the orbital part therefore stays finite as the gap closes. The configuration part diverges as the inverse gap if its numerator tends to a nonzero limit.

\subsection*{Scaled form for an ionic--covalent crossing}

Take a two-configuration model of the LiF crossing. Two active electrons occupy orbitals $a$ on Li and $b$ on F, outside a closed core common to both configurations:
\begin{equation}
\Phi_c=\frac{|a\bar b|+|b\bar a|}{\sqrt2},\qquad \Phi_i=|b\bar b| .
\end{equation}
The model sets $H_{cc}=0$, $H_{ii}=\Delta-K/R$ with $K=e^2/(4\pi\varepsilon_0)$, and $H_{ci}=V>0$. Both $V$ and $\tau=\langle a|\partial_R b\rangle$ are independent of $R$. State 1 is the lower one.

The five quantities $\Delta,K,V,\tau,R$ involve two dimensions, energy and length, and so form three dimensionless groups. With $R_x=K/\Delta$, where the diagonal energies cross, these are
\begin{equation}
s=R/R_x,\qquad v=V/\Delta,\qquad g=\sqrt2\,\tau R_x .
\end{equation}
The coupling is
\begin{equation}
R_x d_{12}=-\frac{v}{Q}+g,\qquad Q=(s-1)^2+4v^2s^2 .
\label{eq:scaled}
\end{equation}
The first term is the configuration part and the second the orbital part.

\subsection*{Regimes}

\textbf{Distance.} With $A=1+4v^2$,
\begin{equation}
\frac vQ=v+2vs+O(s^2)\quad(s\to0),\qquad
\frac vQ=\frac{v}{As^2}\Big(1+\frac{2}{As}\Big)+O(s^{-4})\quad(s\to\infty).
\label{eq:s}
\end{equation}
Between these limits $v/Q$ is a Lorentzian in $s$, with centre, half-width at half-maximum and height
\begin{equation}
s_0=\frac1A,\qquad w=\frac{2v}{A},\qquad \frac{A}{4v}=\frac1{4v}+v .
\label{eq:lor}
\end{equation}
The gap is smallest at $s=1$, so the configuration part peaks at a smaller distance than the gap minimum.

\textbf{Configuration mixing.} At fixed $s\neq1$ and small $v$,
\begin{equation}
\frac vQ=\frac{v}{(s-1)^2}-\frac{4v^3s^2}{(s-1)^4}+O(v^5),
\label{eq:vsmall}
\end{equation}
whereas at $s=1$ it equals $1/(4v)$. At fixed $s$ and large $v$,
\begin{equation}
\frac vQ=\frac1{4vs^2}-\frac{(s-1)^2}{16v^3s^4}+O(v^{-5}).
\label{eq:vlarge}
\end{equation}
In the peak height $1/(4v)+v$ the first term is the larger for $v<1/2$ and the second for $v>1/2$; at $v=1/2$ the height takes its minimum value 1. The area is
\begin{equation}
\int_0^\infty\frac vQ\,ds=\frac12\Big[\frac\pi2+\arctan\frac1{2v}\Big],
\label{eq:area}
\end{equation}
which tends to $\pi/2-v$ for small $v$ and to $\pi/4+1/(4v)$ for large $v$, each with its leading correction.

\textbf{Orbital motion.} For $|g|\ll v/Q$ the coupling is $-v/Q$ with the correction $g$; for $|g|\gg v/Q$ the roles are exchanged. The two parts have equal magnitude at
\begin{equation}
s_\pm=\frac1A\pm\sqrt{\frac{v}{|g|A}-\frac{4v^2}{A^2}} ,
\label{eq:cross}
\end{equation}
provided $0<|g|\le A/(4v)$. The root $s_-$ is positive if $|g|>v$. For larger $|g|$ than $A/(4v)$ the orbital part exceeds the configuration part at every $s$. As $v\to0$ at fixed $g\ne0$,
\begin{equation}
s_\pm=1\pm\sqrt{v/|g|}\,\big(1-2v|g|\big)+O(v^2).
\label{eq:crosssmall}
\end{equation}
For $g>0$ the total coupling vanishes at $s_\pm$; for $g<0$ the two parts add.

\subsection*{Numbers for the model}

The assumed parameters are $\Delta=$ 2 eV, $V=$ 0.05 eV and $\tau=$ 0.02~\AA$^{-1}$. They give $R_x=$ 7.20~\AA, $v=$ 0.0250 and $g=$ 0.204. At its peak the configuration part is −1.39~\AA$^{-1}$, the orbital part is 0.0283~\AA$^{-1}$, and their sum is −1.36~\AA$^{-1}$.

The table varies $V$ at fixed $\Delta$ and $\tau$, with two further assumed values of $V$. Here $R_\pm=s_\pm R_x$.

\begin{center}
\begin{tabular}{ccccc}
$V$ (eV) & peak height (\AA$^{-1}$) & half-width (\AA) & $R_-$ (\AA) & $R_+$ (\AA)\\
\hline
0.01 & 6.95 & 0.0720 & 6.07 & 8.32\\
0.05 & 1.39 & 0.359 & 4.69 & 9.68\\
0.2 & 0.361 & 1.38 & 2.17 & 11.7
\end{tabular}
\end{center}

Smaller $V$ gives a higher, narrower peak and draws the two crossovers together, while the orbital part keeps its value.

\subsection*{Proofs}

\textbf{Equation \eqref{eq:main}.} The product rule gives
\begin{equation}
d_{IJ}=C_I^T\partial_RC_J+\sum_{kl}C_{kI}C_{lJ}\langle\Phi_k|\partial_R\Phi_l\rangle .
\end{equation}
Differentiate $HC_J=E_JC_J$ and multiply by $C_I^T$ from the left. Since $C_I^TC_J=0$,
\begin{equation}
C_I^T(dH/dR)C_J=(E_J-E_I)\,C_I^T\partial_RC_J ,
\end{equation}
which is the first term. Differentiating a determinant replaces one occupied orbital $q$ at a time by $\partial_Rq=\sum_pp\,\tau_{pq}+q_\perp$. The part with $q_\perp$, which is orthogonal to all orbitals, has no overlap with any $\Phi_k$. The rest is $\sum_{pq}\tau_{pq}\hat E_{pq}\Phi_l$, which yields the second term.

Differentiating $\langle p|q\rangle=\delta_{pq}$ gives $\tau_{pq}=-\tau_{qp}$, so the symmetric part of $\gamma^{IJ}$ cancels. Each operator $p^\dagger_\sigma q_\sigma$ has norm at most 1, hence $|\gamma^{IJ}_{pq}|\le2$, which proves \eqref{eq:bound}.

\textbf{Equation \eqref{eq:scaled}.} Write $C_1=(\cos\theta,\sin\theta)$ and $C_2=(-\sin\theta,\cos\theta)$ in the order $(\Phi_c,\Phi_i)$. With $W=\Delta-K/R$ and $\Omega=E_2-E_1=2\sqrt{(W/2)^2+V^2}$, the lower state has $\cos2\theta=W/\Omega$ and $\sin\theta\cos\theta=-V/\Omega$. Since $dW/dR=K/R^2$,
\begin{equation}
\frac{C_1^T(dH/dR)C_2}{\Omega}=\frac{\sin2\theta}{2\Omega}\frac{K}{R^2}=-\frac{VK}{R^2\Omega^2}=-\frac{v}{R_xQ}.
\end{equation}
For the orbital part, $\hat E_{ab}\Phi_i=\sqrt2\,\Phi_c$ gives
\begin{equation}
\gamma^{12}_{ab}=\sqrt2\cos^2\theta,\qquad \gamma^{12}_{ba}=-\sqrt2\sin^2\theta .
\label{eq:gamma}
\end{equation}
Diagonal $\tau_{pp}$ vanish. Elements of $\gamma^{12}$ between core and active orbitals vanish because both states keep the core full, and those within the core vanish because $\langle\Psi_1|\Psi_2\rangle=0$. The sum is $(\gamma^{12}_{ab}-\gamma^{12}_{ba})\tau=\sqrt2\,\tau$, independent of $\theta$.

\textbf{Regimes.} Completing the square,
\begin{equation}
Q=A\Big[(s-s_0)^2+w^2\Big],
\end{equation}
which gives \eqref{eq:lor} and, by integration, \eqref{eq:area}. The inequality of arithmetic and geometric means gives $v+1/(4v)\ge1$, with equality at $v=1/2$. Geometric expansion of $1/Q$ in the stated variable gives \eqref{eq:s}, \eqref{eq:vsmall} and \eqref{eq:vlarge}. Solving $Q=v/|g|$ gives \eqref{eq:cross}. The product of its roots is $(1-v/|g|)/A$ and their sum is positive, so $s_->0$ if $|g|>v$. Expanding the square root for small $v$ gives \eqref{eq:crosssmall}.